**Filling time of surface traps fed by gate leakage**

The program tests t₀ = eNL/I′, the time in which a constant, fully captured leakage I′ per gate width brings a strip of length L to the mean electron density N; e is the elementary charge. For 1 nA/mm, 0.5 µm and 5×10¹² cm⁻² it prints 4.005 ms, and it asserts agreement with simulated random arrivals of single electrons. It also asserts the image-charge fractions against a numerical sum over line charges, and the slower filling under a falling leakage against a time integration. The thermal release prefactor is compared with an integral over electron energies, and the tunnelling exponent and Coulomb barrier lowering with numerical integration and minimisation. Two further time integrations confirm the density ceiling at 423 K and the fill time at 300 K for traps that are neutral when empty. The release model treats the trapped charge as a smooth sheet and assumes an attempt rate of 10¹³ s⁻¹. With these assumptions, release hardly changes the fill time for these traps at 300 K, but the ceiling at 423 K lies 4 % below the target. This small shortfall is not a firm result, since a lower attempt rate or the field of separate, evenly spaced electrons can lift the ceiling above the target. For traps that are positive when empty, the same model gives a ceiling of 1.2×10¹² cm⁻² at 423 K, about a quarter of the target; it takes the field to be that of the trapped electrons alone, which requires fixed negative charge to balance the empty traps. The release times rest on rough parameters and are orders of magnitude, and the ceilings shift with them.

## Numerical check

```python
# Result under test: a constant, fully captured gate leakage I' (per gate width)
# fills a surface strip of length L to mean electron density N in
#     t0 = e N L / I',
# about 4 ms for 1 nA/mm, 0.5 um and 5e12 cm^-2, if nothing is released.
# Also sized: loss of channel charge, falling leakage, and trap release by
# heat and tunnelling. Symbols: e elementary charge, F field, E trap depth,
# D depth left to tunnel through, tau release time, n trapped density.
# Device parameters are round, rough values for an AlGaN/GaN transistor.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

e, kB, h, hbar = sc.e, sc.k, sc.h, sc.hbar
leak_nA_mm, strip_um, target_cm2 = 1.0, 0.5, 5e12
channel_cm2, barrier_nm = 1e13, 20.0
eps_static, eps_optical, mass_ratio = 9.0, 5.0, 0.2
trap_eV, sigma_cm2, attempt_rate = 1.0, 1e-15, 1e13
velocity_cm_s, off_us, breakdown_MV_cm = 1e7, 5.0, 3.0
T_room, T_hot = 300.0, 423.0
capture_fraction = 0.5
mass = mass_ratio * sc.m_e

# Fill time in engineering units (A/cm, cm, cm^-2)
leak_A_cm = leak_nA_mm * 1e-9 / 0.1
strip_cm = strip_um * 1e-4
charge_pC_mm = e * target_cm2 * strip_cm * 0.1 * 1e12
t0 = e * target_cm2 * strip_cm / leak_A_cm

# Test: single electrons arriving at random on a patch 1 um wide (SI units)
patch_width = 1e-6
patch_electrons = round(target_cm2 * 1e4 * strip_um * 1e-6 * patch_width)
arrival_rate = leak_nA_mm * 1e-6 * patch_width / e
rng = np.random.default_rng(7)
runs = 400
arrival_times = np.array([rng.exponential(1 / arrival_rate,
                          patch_electrons).sum() for _ in range(runs)])
shot_spread = 1 / np.sqrt(patch_electrons)
assert abs(arrival_times.mean() / t0 - 1) < 4 * shot_spread / np.sqrt(runs)
assert abs(arrival_times.std() / t0 / shot_spread - 1) < 0.15
assert abs(t0 - 4e-3) < 0.05e-3

# Image charge in the channel: closed forms against the field of a line
# charge and its image, differentiated numerically and summed over the strip
L_nm, d = strip_um * 1e3, barrier_nm
centre_fraction = 2 / np.pi * np.arctan(L_nm / (2 * d))
mean_fraction = (2 / np.pi * np.arctan(L_nm / d)
                 - d / (np.pi * L_nm) * np.log(1 + (L_nm / d)**2))
def line_potential(x, z):
    # unit line charge at height d above a grounded plane, permittivity one
    return np.log((x**2 + (z + d)**2) / (x**2 + (z - d)**2)) / (4 * np.pi)
cells = 1001
dx = L_nm / cells
x = (np.arange(cells) + 0.5) * dx
separation = x[:, None] - x[None, :]
step = 1e-3
induced = (line_potential(separation, step)
           - line_potential(separation, -step)) / (2 * step)
assert abs(induced.sum() * dx / cells - mean_fraction) < 1e-4
assert abs(induced[cells // 2].sum() * dx - centre_fraction) < 1e-4
channel_left = channel_cm2 - centre_fraction * target_cm2
current_before = e * channel_cm2 * velocity_cm_s * 0.1
current_after = e * channel_left * velocity_cm_s * 0.1

# Leakage falling exponentially with trapped charge, tenfold at the end
a = np.log(10.0)
slow_factor = (np.exp(a) - 1) / a
falling = solve_ivp(lambda t, y: np.exp(-a * y), (0, slow_factor), [0.0],
                    rtol=1e-9, atol=1e-11)
assert abs(falling.y[0, -1] - 1) < 1e-6
# Constant capture fraction: direct integration to the predicted time
partial = solve_ivp(lambda t, y: [capture_fraction * leak_A_cm
                    / (e * strip_cm * target_cm2)],
                    (0, t0 / capture_fraction), [0.0])
assert abs(partial.y[0, -1] - 1) < 1e-9

# Thermal release at zero field
def thermal_prefactor(T):
    return sigma_cm2 * 1e-4 * 16 * np.pi * mass * (kB * T)**2 / h**3
def thermal_time(T):
    return np.exp(trap_eV * e / (kB * T)) / thermal_prefactor(T)
# Test: density of states times speed times Boltzmann factor, integrated
for T in (T_room, T_hot):
    kT = kB * T
    dos = 4 * np.pi * (2 * mass)**1.5 / h**3
    flux = quad(lambda u: dos * np.sqrt(u * kT) * np.sqrt(2 * u * kT / mass)
                * np.exp(-u) * kT, 0, 60)[0]
    assert abs(sigma_cm2 * 1e-4 * flux / thermal_prefactor(T) - 1) < 1e-6

# Field-assisted release; energies in eV, lengths in nm, field in V/nm
field_full = e * target_cm2 * 1e4 / (eps_static * sc.epsilon_0) * 1e-9
coulomb = e / (4 * np.pi * eps_optical * sc.epsilon_0) * 1e9
kappa = np.sqrt(2 * mass * e) / hbar * 1e-9
nodes, weights = np.polynomial.legendre.leggauss(60)
theta, theta_weights = nodes * np.pi / 2, weights * np.pi / 2

def wkb_action(D, F, c):
    # barrier D - F x - c/x between its two turning points
    root = np.sqrt(max(D * D - 4 * F * c, 0.0))
    middle, half = D / (2 * F), root / (2 * F)
    pos = middle + half * np.sin(theta)
    barrier = np.maximum(D - F * pos - c / pos, 0.0)
    return 2 * kappa * np.sum(theta_weights * half * np.cos(theta)
                              * np.sqrt(barrier))

def release_exponent(F, T, c):
    kT_eV = kB * T / e
    lowest = 2 * np.sqrt(F * c) + 1e-9
    best = minimize_scalar(lambda D: (trap_eV - D) / kT_eV
                           + wkb_action(D, F, c), bounds=(lowest, trap_eV),
                           method="bounded", options={"xatol": 1e-7})
    return best.fun

def release_time(n_rel, T, c):
    # n_rel is the trapped density in units of the target density
    return np.exp(release_exponent(field_full * n_rel, T, c)) / attempt_rate

# Tests: triangular barrier, thermally assisted minimum, Coulomb lowering
A = 4 * kappa / (3 * field_full)
action_full = A * trap_eV**1.5
assert abs(wkb_action(trap_eV, field_full, 0.0) / action_full - 1) < 1e-6
for T in (T_room, T_hot):
    kT_eV = kB * T / e
    closed = trap_eV / kT_eV - 4 / (27 * A**2 * kT_eV**3)
    assert abs(release_exponent(field_full, T, 0.0) - closed) < 1e-4
lowering = np.sqrt(e * field_full * 1e9
                   / (np.pi * eps_optical * sc.epsilon_0))
top = minimize_scalar(lambda r: field_full * r + coulomb / r,
                      bounds=(0.05, 50), method="bounded",
                      options={"xatol": 1e-8})
assert abs(top.fun / lowering - 1) < 1e-6

# Ceiling: density at which release equals the whole supply
def ceiling(T, c):
    return brentq(lambda n: np.log(n * t0 / release_time(n, T, c)), 0.05, 3.0,
                  xtol=1e-8)
cases = [("neutral-empty trap", 0.0), ("positive-empty trap", coulomb)]
tau_full = {(name, T): release_time(1.0, T, c)
            for name, c in cases for T in (T_room, T_hot)}
ceilings = {(name, T): ceiling(T, c)
            for name, c in cases for T in (T_room, T_hot)}
# Test: follow the filling in time (units of t0) until it stops
hot_fill = solve_ivp(lambda t, y: [1 - y[0] * t0
                     / release_time(max(y[0], 1e-3), T_hot, 0.0)],
                     (0, 15), [0.0], method="LSODA", rtol=1e-6, atol=1e-8)
assert abs(hot_fill.y[0, -1] / ceilings[("neutral-empty trap", T_hot)]
           - 1) < 1e-3
# Fill time at room temperature with release, for the neutral-empty trap
assert ceilings[("neutral-empty trap", T_room)] > 1
t_release = t0 * quad(lambda n: 1 / (1 - n * t0 / release_time(n, T_room, 0.0)),
                      1e-3, 1, epsrel=1e-5)[0] + 1e-3 * t0
room_fill = solve_ivp(lambda t, y: [1 - y[0] * t0
                      / release_time(max(y[0], 1e-3), T_room, 0.0)],
                      (0, t_release / t0), [0.0], rtol=1e-7, atol=1e-9)
assert abs(room_fill.y[0, -1] - 1) < 1e-4

print(f"gate leakage: {leak_nA_mm:.1f} nA/mm")
print(f"strip length: {strip_um:.1f} um")
print(f"target density: {target_cm2:.1e} cm^-2")
print(f"elementary charge: {e:.4e} C")
print(f"leakage per cm of width: {leak_A_cm:.1e} A/cm")
print(f"electrons per mm of width: {target_cm2*strip_cm*0.1:.2e} 1/mm")
print(f"trapped charge per mm of width: {charge_pC_mm:.3f} pC/mm")
print(f"fill time t0: {t0*1e3:.3f} ms")
print(f"electrons on 1 um wide patch: {patch_electrons:d}")
print(f"simulated mean fill time: {arrival_times.mean()*1e3:.3f} ms")
print(f"predicted shot-noise spread: {100*shot_spread:.2f} %")
print(f"simulated spread: {100*arrival_times.std()/t0:.2f} %")
print(f"off interval: {off_us:.1f} us")
print(f"deposit per off interval: {target_cm2*off_us*1e-6/t0:.2e} cm^-2")
print(f"off intervals to fill, no release: {t0/(off_us*1e-6):.0f}")
print(f"channel density before: {channel_cm2:.1e} cm^-2")
print(f"barrier thickness: {barrier_nm:.0f} nm")
print(f"image fraction at strip centre: {centre_fraction:.3f}")
print(f"image fraction, strip average: {mean_fraction:.3f}")
print(f"channel density left at centre: {channel_left:.2e} cm^-2")
print(f"carrier velocity: {velocity_cm_s:.1e} cm/s")
print(f"current ceiling before: {current_before:.2f} A/mm")
print(f"current ceiling after: {current_after:.2f} A/mm")
print(f"density if packed in half the strip: {2*target_cm2:.1e} cm^-2")
print(f"capture fraction tried: {capture_fraction:.2f}")
print(f"fill time at that fraction: {t0/capture_fraction*1e3:.2f} ms")
print(f"slowing factor, leakage falls tenfold: {slow_factor:.2f}")
print(f"fill time, leakage falls tenfold: {t0*slow_factor*1e3:.1f} ms")
print(f"relative permittivity static, optical: {eps_static}, {eps_optical}")
print(f"field of full trapped sheet: {field_full*10:.2f} MV/cm")
print(f"rough breakdown field: {breakdown_MV_cm:.1f} MV/cm")
print(f"potential across barrier: {field_full*barrier_nm:.2f} V")
print(f"trap depth: {trap_eV:.1f} eV; mass ratio: {mass_ratio:.1f}")
print(f"capture cross-section: {sigma_cm2:.0e} cm^2")
print(f"attempt rate: {attempt_rate:.0e} 1/s")
for T in (T_room, T_hot):
    print(f"thermal energy at {T:.0f} K: {kB*T/e:.4f} eV")
    print(f"zero-field release time at {T:.0f} K: {thermal_time(T):.1e} s")
print(f"WKB action, full depth, neutral-empty: {action_full:.1f}")
print(f"Coulomb barrier lowering, positive-empty: {lowering:.2f} eV")
for name, c in cases:
    for T in (T_room, T_hot):
        print(f"{name}, {T:.0f} K, release time at full field: "
              f"{tau_full[(name, T)]*1e3:.2g} ms")
        print(f"{name}, {T:.0f} K, density ceiling: "
              f"{ceilings[(name, T)]*target_cm2:.1e} cm^-2")
print(f"fill time with release, neutral-empty, 300 K: {t_release*1e3:.3f} ms")
print("all good")
```

Running it gives:

```
gate leakage: 1.0 nA/mm
strip length: 0.5 um
target density: 5.0e+12 cm^-2
elementary charge: 1.6022e-19 C
leakage per cm of width: 1.0e-08 A/cm
electrons per mm of width: 2.50e+07 1/mm
trapped charge per mm of width: 4.005 pC/mm
fill time t0: 4.005 ms
electrons on 1 um wide patch: 25000
simulated mean fill time: 4.005 ms
predicted shot-noise spread: 0.63 %
simulated spread: 0.65 %
off interval: 5.0 us
deposit per off interval: 6.24e+09 cm^-2
off intervals to fill, no release: 801
channel density before: 1.0e+13 cm^-2
barrier thickness: 20 nm
image fraction at strip centre: 0.949
image fraction, strip average: 0.893
channel density left at centre: 5.25e+12 cm^-2
carrier velocity: 1.0e+07 cm/s
current ceiling before: 1.60 A/mm
current ceiling after: 0.84 A/mm
density if packed in half the strip: 1.0e+13 cm^-2
capture fraction tried: 0.50
fill time at that fraction: 8.01 ms
slowing factor, leakage falls tenfold: 3.91
fill time, leakage falls tenfold: 15.7 ms
relative permittivity static, optical: 9.0, 5.0
field of full trapped sheet: 1.01 MV/cm
rough breakdown field: 3.0 MV/cm
potential across barrier: 2.01 V
trap depth: 1.0 eV; mass ratio: 0.2
capture cross-section: 1e-15 cm^2
attempt rate: 1e+13 1/s
thermal energy at 300 K: 0.0259 eV
zero-field release time at 300 K: 1.2e+06 s
thermal energy at 423 K: 0.0365 eV
zero-field release time at 423 K: 7.6e+00 s
WKB action, full depth, neutral-empty: 30.4
Coulomb barrier lowering, positive-empty: 0.34 eV
neutral-empty trap, 300 K, release time at full field: 5.8e+02 ms
neutral-empty trap, 300 K, density ceiling: 6.2e+12 cm^-2
neutral-empty trap, 423 K, release time at full field: 3 ms
neutral-empty trap, 423 K, density ceiling: 4.8e+12 cm^-2
positive-empty trap, 300 K, release time at full field: 3 ms
positive-empty trap, 300 K, density ceiling: 4.9e+12 cm^-2
positive-empty trap, 423 K, release time at full field: 0.0072 ms
positive-empty trap, 423 K, density ceiling: 1.2e+12 cm^-2
fill time with release, neutral-empty, 300 K: 4.007 ms
all good
```
